\section*{Regge symmetries of the $6j$ symbol and the group of order 144}

\subsection*{Statement}

The Wigner $6j$ symbol satisfies Regge's identity
\begin{equation}\label{eq:regge}
\begin{Bmatrix} a & b & c\\ d & e & f\end{Bmatrix}
=\begin{Bmatrix} a & s-b & s-c\\ d & s-e & s-f\end{Bmatrix},
\qquad s=\frac{b+c+e+f}{2}.
\end{equation}
This identity and the 24 tetrahedral symmetries generate a group of order 144. The full statement uses the following conventions.

Angular momenta are measured in units of $\hbar$. The entries of a symbol form an array $x=(a,b,c;d,e,f)$, upper row first, which is regarded as a vector of $\mathbb R^6$. Its four \emph{triads} are, in this order, $(a,b,c)$, $(a,e,f)$, $(d,b,f)$ and $(d,e,c)$. The array is \emph{admissible} if every entry is a non-negative integer or half-integer, every triad has an integer sum, and no member of a triad exceeds the sum of the other two. The set of admissible arrays is called $\mathcal A$, and the symbol is defined to be zero outside $\mathcal A$. The four triad sums and the three column-pair sums are
\begin{equation}\label{eq:sums}
\begin{aligned}
\alpha_1&=a+b+c, &\qquad \beta_1&=b+c+e+f,\\
\alpha_2&=a+e+f, & \beta_2&=a+c+d+f,\\
\alpha_3&=b+d+f, & \beta_3&=a+b+d+e,\\
\alpha_4&=c+d+e,
\end{aligned}
\end{equation}
so that $\beta_k$ omits column $k$. The index $i$ runs from 1 to 4 and the index $k$ from 1 to 3. A \emph{tetrahedral operation} is a permutation of the three columns combined with an exchange of the upper and lower entries in two columns or in none. The group of permutations of $n$ objects is $S_n$, and products of maps are read from right to left.

\medskip\noindent\textbf{Theorem.}
\begin{enumerate}
\item[(i)] For an admissible array the symbol is the following function of the seven sums:
\begin{equation}\label{eq:sym}
\begin{Bmatrix} a & b & c\\ d & e & f\end{Bmatrix}
=\left[\frac{\prod_{k,i}(\beta_k-\alpha_i)!}{\prod_i(\alpha_i+1)!}\right]^{1/2}
\sum_{z=\max\alpha_i}^{\min\beta_k}
\frac{(-1)^z\,(z+1)!}{\prod_i(z-\alpha_i)!\,\prod_k(\beta_k-z)!}.
\end{equation}
\item[(ii)] For each $\sigma\in S_4$ and $\tau\in S_3$ there is a unique linear map $g(\sigma,\tau)\colon x\mapsto x'$ with
\begin{equation}\label{eq:action}
\alpha_{\sigma(i)}(x')=\alpha_i(x),\qquad \beta_{\tau(k)}(x')=\beta_k(x).
\end{equation}
It carries $\mathcal A$ onto itself and leaves the value of the symbol, including its sign, unchanged. These maps form a group $G$ isomorphic to $S_4\times S_3$, of order $4!\times3!=144$.
\item[(iii)] The tetrahedral operations and the substitution in \eqref{eq:regge} belong to $G$ and generate it.
\item[(iv)] Every invertible linear map of $\mathbb R^6$ that carries $\mathcal A$ onto itself belongs to $G$.
\item[(v)] Two arrays are related by an element of $G$ if and only if their $\alpha_i$ agree up to order and their $\beta_k$ agree up to order. If the distinct values among the $\alpha_i$ occur $\mu_1,\mu_2,\dots$ times and those among the $\beta_k$ occur $\nu_1,\nu_2,\dots$ times, the number of different arrays in the orbit is
\begin{equation}\label{eq:orbit}
N=\frac{4!}{\mu_1!\,\mu_2!\cdots}\;\frac{3!}{\nu_1!\,\nu_2!\cdots}.
\end{equation}
\end{enumerate}

\subsection*{Premises}

Three commuting angular momenta $a$, $b$, $d$ are coupled to a total $e$ with Clebsch--Gordan coefficients in the Condon--Shortley phase convention. The symbol is defined by the overlap of the two coupling schemes, with intermediate momenta $c$ and $f$ and the same total projection:
\begin{equation}\label{eq:def}
\big\langle (ab)c,\,d;\,e\,\big|\,a,\,(bd)f;\,e\big\rangle
=(-1)^{a+b+d+e}\sqrt{(2c+1)(2f+1)}
\begin{Bmatrix} a & b & c\\ d & e & f\end{Bmatrix}.
\end{equation}
The proof starts from Racah's single-sum formula for this quantity, which holds for admissible arrays:
\begin{equation}\label{eq:racah}
\begin{Bmatrix} a & b & c\\ d & e & f\end{Bmatrix}
=\Delta(abc)\,\Delta(aef)\,\Delta(dbf)\,\Delta(dec)
\sum_z\frac{(-1)^z\,(z+1)!}{\prod_i(z-\alpha_i)!\,\prod_k(\beta_k-z)!}.
\end{equation}
The sum runs over the integers $z$ for which no factorial has a negative argument, and the triangle coefficient is the positive root
\begin{equation}\label{eq:delta}
\Delta(uvw)=\left[\frac{(v+w-u)!\,(u+w-v)!\,(u+v-w)!}{(u+v+w+1)!}\right]^{1/2}.
\end{equation}

\subsection*{Proof}

\paragraph{Step 1. The seven sums determine the array.}
Each entry occurs in two of the $\alpha_i$ and in two of the $\beta_k$. Adding the definitions \eqref{eq:sums} therefore gives
\begin{equation}\label{eq:constraint}
\sum_i\alpha_i=\sum_k\beta_k=2(a+b+c+d+e+f).
\end{equation}
The first two triads share the entry $a$, and their remaining members make up $\beta_1$, so that $\alpha_1+\alpha_2=2a+\beta_1$. Each of the other five pairs of triads shares one entry in the same way, and hence
\begin{equation}\label{eq:inverse}
\begin{aligned}
2a&=\alpha_1+\alpha_2-\beta_1, &\quad 2b&=\alpha_1+\alpha_3-\beta_2, &\quad 2c&=\alpha_1+\alpha_4-\beta_3,\\
2d&=\alpha_3+\alpha_4-\beta_1, & 2e&=\alpha_2+\alpha_4-\beta_2, & 2f&=\alpha_2+\alpha_3-\beta_3.
\end{aligned}
\end{equation}
The linear map from $x$ to its seven sums is thus injective, and its image has dimension six. By \eqref{eq:constraint} the image lies in the hyperplane $\sum_i\alpha_i=\sum_k\beta_k$ of $\mathbb R^7$, which also has dimension six, so the two coincide. Any seven real numbers on this hyperplane are consequently the sums of a unique array, given by \eqref{eq:inverse}.

\paragraph{Step 2. The twelve differences.}
Put $D_{ki}=\beta_k-\alpha_i$. Subtraction of the expressions \eqref{eq:sums} gives the matrix
\begin{equation}\label{eq:D}
D=\begin{pmatrix}
e+f-a & b+c-a & c+e-d & b+f-d\\
d+f-b & c+d-e & a+c-b & a+f-e\\
d+e-c & b+d-f & a+e-f & a+b-c
\end{pmatrix}.
\end{equation}
Call $v+w-u$, $u+w-v$ and $u+v-w$ the \emph{excesses} of a triad $(u,v,w)$. Comparison with \eqref{eq:D} locates the excesses of the four triads as follows:
\begin{equation}\label{eq:excess}
\begin{aligned}
(a,b,c)&:\ D_{12},\,D_{23},\,D_{34}, &\qquad (a,e,f)&:\ D_{11},\,D_{24},\,D_{33},\\
(d,b,f)&:\ D_{14},\,D_{21},\,D_{32}, & (d,e,c)&:\ D_{13},\,D_{22},\,D_{31}.
\end{aligned}
\end{equation}
Every element of $D$ appears once in this list, so the twelve differences are the twelve excesses. Moreover, each entry of the array is half the sum of two excesses of a triad that contains it, because
\begin{equation}\label{eq:half}
2u=(u+w-v)+(u+v-w).
\end{equation}
The matrix $D$ therefore determines the array.

\paragraph{Step 3. Admissibility in terms of the sums.}
An array is admissible if and only if
\begin{equation}\label{eq:adm}
\text{all }\alpha_i\text{ and }\beta_k\text{ are integers},\qquad \min_k\beta_k\ \ge\ \max_i\alpha_i .
\end{equation}
Suppose first that the array is admissible. The $\alpha_i$ are then integers by definition. Each excess is a triad sum minus twice an entry and so is an integer, and it is non-negative by the triangle inequality. By Step 2 the $D_{ki}$ are non-negative integers, and $\beta_k=\alpha_i+D_{ki}$ gives \eqref{eq:adm}.

Suppose conversely that \eqref{eq:adm} holds. The triad sums are integers, and all excesses are non-negative integers, so the triangle inequalities are satisfied. By \eqref{eq:half} twice each entry is a non-negative integer. The array is therefore admissible.

\paragraph{Step 4. The symmetric form.}
According to \eqref{eq:delta}, the numerators of the four squared triangle coefficients contain the factorials of the twelve excesses, each once, and their denominators are the four numbers $(\alpha_i+1)!$. With \eqref{eq:excess} this gives
\begin{equation}\label{eq:prefactor}
\big[\Delta(abc)\,\Delta(aef)\,\Delta(dbf)\,\Delta(dec)\big]^2
=\frac{\prod_{k,i}(\beta_k-\alpha_i)!}{\prod_i(\alpha_i+1)!}.
\end{equation}
The factorials in the sum of \eqref{eq:racah} have non-negative arguments for $\max\alpha_i\le z\le\min\beta_k$, and by \eqref{eq:adm} this range contains at least one integer. Inserting the positive root of \eqref{eq:prefactor} into \eqref{eq:racah} yields \eqref{eq:sym} and proves (i).

\paragraph{Step 5. Invariance and the order of the group.}
Permuting the $\alpha_i$ among themselves and the $\beta_k$ among themselves preserves the hyperplane of Step 1. Equation \eqref{eq:action} therefore defines a unique array $x'$. It depends linearly on $x$, since it is obtained by applying in turn the linear maps \eqref{eq:sums}, the permutation, and \eqref{eq:inverse}. Applying \eqref{eq:action} twice gives
\begin{equation}\label{eq:law}
g(\sigma,\tau)\,g(\sigma',\tau')=g(\sigma\sigma',\tau\tau'),
\end{equation}
so the maps form a group, and $g(\sigma^{-1},\tau^{-1})$ is the inverse of $g(\sigma,\tau)$.

The criterion \eqref{eq:adm} does not depend on the order of the $\alpha_i$ or on that of the $\beta_k$. Hence $x$ and $x'$ are both admissible or both inadmissible. In the second case both symbols vanish. In the first case the permutations reorder the factors of each product in \eqref{eq:sym} and leave the limits of summation as they were. The prefactor and every term of the sum, with its sign $(-1)^z$, are then unchanged, and the two symbols are equal.

It remains to show that different pairs $(\sigma,\tau)$ give different maps. The admissible array $(2,2,2;4,3,2)$ has
\begin{equation}\label{eq:generic}
(\alpha_1,\alpha_2,\alpha_3,\alpha_4)=(6,7,8,9),\qquad(\beta_1,\beta_2,\beta_3)=(9,10,11).
\end{equation}
Its four triad sums are distinct, and so are its three column-pair sums. Different pairs $(\sigma,\tau)$ thus produce different ordered lists of sums from it, and hence different arrays. The group $G$ is therefore isomorphic to $S_4\times S_3$ and has $4!\times3!=144$ elements. This proves (ii).

\paragraph{Step 6. Regge's identity.}
Let $R$ be the substitution $x\mapsto(a,s-b,s-c;d,s-e,s-f)$, where $2s=\beta_1=b+c+e+f$. The sums of the new array, marked by primes, are
\begin{equation}\label{eq:Rsums}
\begin{aligned}
\alpha_1'&=a+2s-b-c=\alpha_2, &\qquad \beta_1'&=4s-(b+c+e+f)=\beta_1,\\
\alpha_2'&=a+2s-e-f=\alpha_1, & \beta_2'&=a+d+2s-c-f=\beta_3,\\
\alpha_3'&=d+2s-b-f=\alpha_4, & \beta_3'&=a+d+2s-b-e=\beta_2,\\
\alpha_4'&=d+2s-c-e=\alpha_3.
\end{aligned}
\end{equation}
In cycle notation $R=g\big((12)(34),(23)\big)$. It belongs to $G$, and Step 5 gives \eqref{eq:regge}, for integer and for half-integer $s$.

\paragraph{Step 7. The tetrahedral subgroup.}
There are $3!$ permutations of the columns and four choices for the exchange of upper and lower entries, which makes 24 tetrahedral operations. They form a group $G_0$: the product of two different two-column exchanges is the third, and conjugation by a column permutation turns one such exchange into another. For the same reason $G_0$ is generated by the transpositions $C_{12}$ and $C_{23}$ of neighbouring columns together with the exchange $X$ in columns 2 and 3. Substituting the rearranged arrays into \eqref{eq:sums} identifies these generators as
\begin{equation}\label{eq:tetra}
\begin{aligned}
C_{12}\,x&=(b,a,c;e,d,f), &\qquad C_{12}&=g\big((23),(12)\big),\\
C_{23}\,x&=(a,c,b;d,f,e), & C_{23}&=g\big((34),(23)\big),\\
X\,x&=(a,e,f;d,b,c), & X&=g\big((12)(34),1\big),
\end{aligned}
\end{equation}
where $1$ is the identity permutation. Thus $G_0$ is a subgroup of $G$.

An element of $G_0$ permutes the six positions of the array, and its $\sigma$ records how it permutes the triads. Each position is the intersection of two triads. An element with $\sigma=1$ therefore fixes every position and is the identity. The homomorphism from $G_0$ to $S_4$ that assigns $\sigma$ to each element is thus injective, and it is bijective because both groups have 24 elements. For each $\sigma\in S_4$ there is consequently one tetrahedral operation $g(\sigma,\tau_\sigma)$, in which the permutation $\tau_\sigma$ of the column-pair sums is fixed by $\sigma$. The map $R$ has the same $\sigma$ as $X$ but a different $\tau$, so it lies outside $G_0$.

\paragraph{Step 8. Generation of the whole group.}
The multiplication law \eqref{eq:law} gives
\begin{equation}\label{eq:pure}
RX=g\big(1,(23)\big),\qquad C_{12}\,RX\,C_{12}=g\big(1,(13)\big).
\end{equation}
The transpositions $(23)$ and $(13)$ generate $S_3$, so all six maps $g(1,\tau)$ are products of $R$ and tetrahedral operations. An arbitrary element of $G$ factorises as
\begin{equation}\label{eq:factor}
g(\sigma,\tau)=g(\sigma,\tau_\sigma)\;g(1,\tau_\sigma^{-1}\tau),
\end{equation}
with the first factor in $G_0$. This proves (iii).

The second factor has a simple form in terms of the entries. In \eqref{eq:inverse} the sum $\beta_k$ enters the two entries of column $k$, with the same coefficient, and enters no others. Permuting the $\beta_k$ at fixed $\alpha_i$ therefore shifts each column as a whole:
\begin{equation}\label{eq:shift}
\begin{Bmatrix} a & b & c\\ d & e & f\end{Bmatrix}
=\begin{Bmatrix} a+\delta_1 & b+\delta_2 & c+\delta_3\\ d+\delta_1 & e+\delta_2 & f+\delta_3\end{Bmatrix},
\qquad \delta_k=\frac{\beta_k-\beta_{\tau^{-1}(k)}}{2}.
\end{equation}
By \eqref{eq:factor}, each of the 144 symmetries is one of these six shifts followed by one of the 24 tetrahedral operations.

\paragraph{Step 9. There are no further linear symmetries.}
Let $U_k$ be the array with zeros in column $k$ and $\tfrac12$ in the other four positions. Let $V_i$ be the array with zeros in triad $i$ and $\tfrac12$ in the other three positions. These seven arrays are admissible. By \eqref{eq:D}, the matrix $D$ of $U_k$ has ones in row $k$ and zeros elsewhere, and that of $V_i$ has ones in column $i$ and zeros elsewhere. A combination $\sum_k u_kU_k+\sum_i v_iV_i$ thus has $D_{ki}=u_k+v_i$. Since $D$ determines the array, it follows that for any number $z$
\begin{equation}\label{eq:decomp}
x=\sum_k(\beta_k-z)\,U_k+\sum_i(z-\alpha_i)\,V_i .
\end{equation}
For admissible $x$ and $z=\max\alpha_i$ all the coefficients are non-negative integers. Every non-zero admissible array is therefore a sum of one or more of the seven arrays, with repetitions allowed. Conversely, a sum of admissible arrays is admissible, because its seven sums are integers and its $D_{ki}$ are non-negative.

Call a non-zero admissible array \emph{indecomposable} if it is not the sum of two non-zero admissible arrays. By the preceding paragraph an indecomposable array is one of the seven. The entries of $U_k$ add up to 2 and those of $V_i$ to $\tfrac32$. The entries of any non-zero admissible array hence add up to at least $\tfrac32$, and those of a decomposable one to at least 3. All seven arrays are therefore indecomposable.

A combination of the seven vanishes if and only if $u_k+v_i=0$ for all $k$ and $i$, that is, if $u_k=t$ and $v_i=-t$ with a common number $t$. Up to a factor there is thus a single linear relation,
\begin{equation}\label{eq:relation}
U_1+U_2+U_3-V_1-V_2-V_3-V_4=0,
\end{equation}
and the seven arrays span $\mathbb R^6$.

Now let $L$ be an invertible linear map that carries $\mathcal A$ onto itself. Both $L$ and its inverse preserve decompositions into sums, so $L$ permutes the seven indecomposable arrays. Applied to \eqref{eq:relation}, it yields a relation with three coefficients $+1$ and four coefficients $-1$. This must be the relation with $t=1$, since that with $t=-1$ has four coefficients $+1$. Hence $L$ permutes the $U_k$ among themselves and the $V_i$ among themselves. These two permutations determine $L$, because the arrays span $\mathbb R^6$. There are therefore at most $3!\times4!$ such maps, and $G$ already supplies that many. This proves (iv).

\paragraph{Step 10. Orbits.}
By \eqref{eq:action} and Step 1, the arrays in the orbit of $x$ correspond one to one to the different orderings of its $\alpha_i$ combined with the different orderings of its $\beta_k$. The numbers of these orderings are the two multinomial coefficients in \eqref{eq:orbit}. This proves (v) and completes the proof of the theorem.

\subsection*{Numerical illustration: equal hyperfine factors in $^{55}$Mn}

Take a $^{55}$Mn nucleus with the given spin $I=\tfrac52$. The electron shell is a model with three levels, whose angular momenta $J$ have the assumed values $2J=3$, $5$ and $7$. The momenta $I$ and $J$ are coupled, in this order, to a total $F$ with projection $M$. A hyperfine interaction of rank $\lambda$ is the scalar product
\begin{equation}\label{eq:H}
H_\lambda=\sum_{q=-\lambda}^{\lambda}(-1)^q\,T^{(\lambda)}_q\,W^{(\lambda)}_{-q}
\end{equation}
of a spherical tensor $T^{(\lambda)}$ acting on the nucleus and a spherical tensor $W^{(\lambda)}$ acting on the electrons. Rank 1 is the magnetic dipole interaction and rank 2 the electric quadrupole interaction. Reduced matrix elements of both tensors are defined by the Wigner--Eckart theorem, written with a $3j$ symbol in the form
\begin{equation}\label{eq:WE}
\langle j'm'|T^{(\lambda)}_q|jm\rangle=(-1)^{j'-m'}
\begin{pmatrix} j' & \lambda & j\\ -m' & q & m\end{pmatrix}
\langle j'\|T^{(\lambda)}\|j\rangle .
\end{equation}
Racah's theorem for the scalar product of two tensors that act on different subsystems then gives
\begin{equation}\label{eq:hf}
\begin{aligned}
\langle (IJ')FM|H_\lambda|(IJ)FM\rangle
&=h_\lambda(F;J',J)\,\langle I\|T^{(\lambda)}\|I\rangle\,\langle J'\|W^{(\lambda)}\|J\rangle,\\
h_\lambda(F;J',J)&=(-1)^{I+J'+F}\begin{Bmatrix} F & J' & I\\ \lambda & I & J\end{Bmatrix}.
\end{aligned}
\end{equation}
The hyperfine factor $h_\lambda$ contains the whole dependence on $F$.

Compare the dipole coupling of the levels $J=\tfrac52$ and $J'=\tfrac72$ at $F=3$ with the quadrupole coupling of the levels $J=\tfrac32$ and $J'=\tfrac52$ at $F=4$. Their arrays and sums are
\begin{equation}\label{eq:pair}
\begin{aligned}
F=3:&\quad \big(3,\tfrac72,\tfrac52;1,\tfrac52,\tfrac52\big), &\quad \alpha&=(9,8,7,6), &\quad \beta&=(11,9,10),\\
F=4:&\quad \big(4,\tfrac52,\tfrac52;2,\tfrac52,\tfrac32\big), & \alpha&=(9,8,6,7), & \beta&=(9,10,11).
\end{aligned}
\end{equation}
The first array contains the entry 1 and the second does not, so no tetrahedral operation connects them. Their sums agree up to order, so by (v) and (ii) the symbols are equal. An explicit route consists of a cyclic permutation of the columns, Regge's identity with $s=5$, and the operation $C_{12}X$:
\begin{equation}\label{eq:chain}
\begin{Bmatrix} 3 & \tfrac72 & \tfrac52\\[2pt] 1 & \tfrac52 & \tfrac52\end{Bmatrix}
=\begin{Bmatrix} \tfrac52 & 3 & \tfrac72\\[2pt] \tfrac52 & 1 & \tfrac52\end{Bmatrix}
=\begin{Bmatrix} \tfrac52 & 2 & \tfrac32\\[2pt] \tfrac52 & 4 & \tfrac52\end{Bmatrix}
=\begin{Bmatrix} 4 & \tfrac52 & \tfrac52\\[2pt] 2 & \tfrac52 & \tfrac32\end{Bmatrix}.
\end{equation}
The sums are, up to order, those of \eqref{eq:generic}, so both arrays lie in an orbit of 144 different arrays. Because $\max\alpha_i=\min\beta_k=9$, the sum in \eqref{eq:sym} has the single term $z=9$, and the common value of the symbols is
\begin{equation}\label{eq:value}
-\left[\frac{(0!\,1!\,2!\,3!)(1!\,2!\,3!\,4!)(2!\,3!\,4!\,5!)}{7!\,8!\,9!\,10!}\right]^{1/2}
\frac{10!}{(0!\,1!\,2!\,3!)(0!\,1!\,2!)}=-\frac{1}{7\sqrt2}.
\end{equation}
The phase in \eqref{eq:hf} is $-1$ in both cases, since $I+J'+F=9$ for each. The two hyperfine factors of the model are therefore equal in magnitude and in sign, whatever the values of the reduced matrix elements:
\begin{equation}\label{eq:result}
h_1\big(3;\tfrac72,\tfrac52\big)=h_2\big(4;\tfrac52,\tfrac32\big)=\frac{1}{7\sqrt2}=0.1010.
\end{equation}